\section{Group-delay area of a filter with transmission notches}

Let a lumped linear filter with real element values have the transfer function $H(s)=P(s)/E(s)$, without common factors. The polynomial $E$ has degree $N$, and all its roots lie in the open left half-plane. With the time factor $e^{+j\omega t}$, write $\varphi(\omega)=\arg H(j\omega)$. The group delay is
\begin{equation}
\tau(\omega)=-\frac{d\varphi}{d\omega}\quad\text{wherever } H(j\omega)\neq 0 ,
\label{eq:delay}
\end{equation}
continued smoothly through the isolated frequencies at which $H$ vanishes. The quantity sought is its area $A=\int_0^\infty\tau\,d\omega$, a pure number in radians, for a filter whose finite transmission zeros all lie on the imaginary axis.

\subsection{The filter}

A model four-resonator LC band-pass filter has centre frequency $f_0=$ 5 GHz and bandwidth $\Delta f=$ 200 MHz. Put $\omega_0=2\pi f_0$ and $B=2\pi\Delta f$. Its transfer function is taken as
\begin{equation}
H=\frac{1+S^2/\Omega_z^2}{(S^2+aS+1)(S^2+bS+1)},\qquad
S=\frac{s^2+\omega_0^2}{Bs},
\label{eq:model}
\end{equation}
with $a=2\sin(\pi/8)$, $b=2\cos(\pi/8)$ and an assumed notch position $\Omega_z=$ 2. On the axis $s=j\omega$ one has $S=j\Omega$, where
\begin{equation}
\Omega=\frac{\omega^2-\omega_0^2}{B\omega}
\label{eq:map}
\end{equation}
rises from $-\infty$ to $+\infty$ as $\omega$ goes from $0$ to $\infty$. The band edges are defined by $\Omega=\pm1$; they lie $B$ apart in $\omega$.

Multiplying numerator and denominator by $(Bs)^4$ gives
\begin{equation}
H(s)=\frac{B^2s^2}{\Omega_z^2}\,\frac{(s^2+\omega_1^2)(s^2+\omega_2^2)}{E(s)},\qquad
\omega_{1,2}=\mp\frac{\Omega_zB}{2}+\sqrt{\omega_0^2+\frac{\Omega_z^2B^2}{4}} ,
\label{eq:bandpass}
\end{equation}
where $E$ has degree 8. The notches lie at 4.804 GHz and 5.204 GHz. Since $\mathrm{Re}\,S=\mathrm{Re}(s)\,(1+\omega_0^2/|s|^2)/B$, and the denominator of (\ref{eq:model}) vanishes at $\mathrm{Re}\,S<0$ alone, all eight poles have $\mathrm{Re}\,s<0$.

\subsection{An incorrect attempt}

\textbf{The argument in this subsection is wrong, and so is its result.}

As $\omega$ runs from $0$ to $\infty$, the eight poles lower the phase by $8\cdot\pi/2=4\pi$. The numerator of (\ref{eq:bandpass}) on the axis is
\begin{equation}
-\frac{B^2\omega^2}{\Omega_z^2}(\omega_1^2-\omega^2)(\omega_2^2-\omega^2) .
\end{equation}
Each bracket changes sign once, and each change of sign is entered as a phase rise of $\pi$. The net change of phase is therefore $-4\pi+2\pi=-2\pi$. Integrating the delay then gives
\begin{equation}
A=\int_0^\infty\tau\,d\omega=\varphi(0^+)-\varphi(\infty)=2\pi
\qquad\text{(wrong)} .
\label{eq:wrong}
\end{equation}

\subsection{The symptom}

Away from the notches, the numerator $1-\Omega^2/\Omega_z^2$ is real and has constant argument. The delay thus comes from the denominator. With $\tau\,d\omega=g\,d\Omega$, differentiation of the arguments of $1-\Omega^2+jc\,\Omega$ gives
\begin{equation}
g(\Omega)=\sum_{c=a,b}\frac{c\,(1+\Omega^2)}{(1-\Omega^2)^2+c^2\Omega^2}>0 .
\label{eq:g}
\end{equation}
Between the notches the phase has no jump. For $\Omega_z>1$ the area there is
\begin{equation}
\int_{-\Omega_z}^{\Omega_z}g\,d\Omega
=2\left[2\pi-\arctan\frac{a\Omega_z}{\Omega_z^2-1}-\arctan\frac{b\Omega_z}{\Omega_z^2-1}\right] ,
\label{eq:between}
\end{equation}
which equals 9.84 rad. The attempt allows 6.28 rad for the entire frequency axis. One part of a positive area would exceed the whole, so (\ref{eq:wrong}) is false.

\subsection{The faulty line}

The fault is the second equality in (\ref{eq:wrong}). An integral of $-d\varphi/d\omega$ equals a difference of end values on an interval where $\varphi$ is continuous. Here there are three such intervals, separated by $\omega_1$ and $\omega_2$. Adding their contributions gives
\begin{equation}
A=\varphi(0^+)-\varphi(\infty)+\sum_{k=1}^{2}\left[\varphi(\omega_k^+)-\varphi(\omega_k^-)\right]
=2\pi+2\pi=4\pi .
\label{eq:repair}
\end{equation}
The attempt omitted the sum. This amounts to adding a term $-\pi\,\delta(\omega-\omega_k)$ to the delay at each notch.

The sign of that term is itself arbitrary, because $+\pi$ and $-\pi$ describe the same change of sign of $H$. Had both jumps been entered as $-\pi$, the end values would have differed by $6\pi$ and the sum in (\ref{eq:repair}) would have been $-2\pi$. The area is again $4\pi$.

A displaced zero shows where a phase rise does count as delay. Replace $s^2+\omega_1^2$ by $s^2+2\eta s+\omega_1^2$ with $\eta>0$. On the axis its argument rises continuously from $0$ to $\pi$, so this factor contributes $-\pi$ to the area for every $\eta>0$. At $\eta=0$ the factor is real and contributes nothing to (\ref{eq:delay}). The area is therefore discontinuous at $\eta=0$, and the value $-\pi$ may not be carried over to a zero on the axis.

\subsection{The corrected derivation}

Write the poles as $p_i=-\sigma_i+j\nu_i$ with $\sigma_i>0$, and the finite zeros as $jz_k$ with real $z_k$. Then
\begin{equation}
H(j\omega)=K\,\frac{\prod_k j(\omega-z_k)}{\prod_{i=1}^{N}\left[\sigma_i+j(\omega-\nu_i)\right]} .
\label{eq:factors}
\end{equation}
The numerator is a constant times a real function of $\omega$. Its argument is constant between zeros and drops out of (\ref{eq:delay}). Each denominator factor has the argument $\arctan[(\omega-\nu_i)/\sigma_i]$, so
\begin{equation}
\tau(\omega)=\sum_{i=1}^{N}\frac{\sigma_i}{\sigma_i^2+(\omega-\nu_i)^2} .
\label{eq:lorentz}
\end{equation}
This sum is positive and continuous at every real frequency, the notches included. Each term has the area
\begin{equation}
\int_{-\infty}^{\infty}\frac{\sigma_i\,d\omega}{\sigma_i^2+(\omega-\nu_i)^2}=\pi ,
\end{equation}
whatever the values of $\sigma_i$ and $\nu_i$. Because $E$ has real coefficients, its complex roots come in conjugate pairs, and $\tau$ is even in $\omega$. Half of the full area $N\pi$ belongs to positive frequencies:
\begin{equation}
\boxed{\int_0^\infty\tau(\omega)\,d\omega=\frac{N\pi}{2}}
\label{eq:theorem}
\end{equation}
A band-pass filter with $n$ resonators and $2n$ poles has the area $n\pi$. For the four-resonator filter this is $4\pi$, in agreement with (\ref{eq:repair}).

\subsection{The size of the error}

The correct area is 12.6 rad and the attempt gives 6.28 rad, so half of the area is lost. In general, $m$ simple notches at positive frequencies, each entered as a rise of $\pi$, make the result too small by $m\pi$.

The error carries over to a bound on the delay. Since $\tau$ is positive outside the passband as well, its mean over the passband satisfies
\begin{equation}
\bar\tau<\frac{A}{B}=\frac{A}{2\pi\,\Delta f} .
\label{eq:bound}
\end{equation}
With $A=4\pi$ the bound is 10 ns. The wrong area would lower it to 5 ns, an error of 5 ns.

The model filter violates the lower figure. At $\Omega=1$ each factor $1-\Omega^2+jc\,\Omega$ has the argument $\pi/2$, and at $\Omega=-1$ it has $-\pi/2$. The two factors together give a passband area of $2\pi$, hence $\bar\tau=2\pi/B=$ 5 ns. This equals the wrong bound, whereas (\ref{eq:bound}) requires the mean to lie strictly below it. The correct bound is twice the mean: half of the delay area lies inside the passband and half outside.